# Friedel's elastic misfit energy of a solute and its surface segregation: a program that tests the result

```python
"""Elastic misfit energy of a solute sphere in an infinite isotropic matrix.

Result under test:
    E = 24 pi K G r_m r_s (r_s-r_m)^2 / (3 K r_s + 4 G r_m)
K: solute bulk modulus; G: matrix shear modulus; r_m: hole radius;
r_s: natural solute radius.  Internal units: GPa, nm, GPa nm^3.
The silver-in-copper material inputs are rough typical values.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import solveh_banded
from scipy.optimize import minimize_scalar

EV = 1e-18 / constants.e  # converts GPa nm^3 to eV


def misfit_energy(K, G, r_m, r_s):
    return (24*np.pi*K*G*r_m*r_s*(r_s-r_m)**2
            / (3*K*r_s + 4*G*r_m))


def hole_displacement(K, G, r_m, r_s):
    return 3*K*r_s*(r_s-r_m)/(3*K*r_s + 4*G*r_m)


def finite_element(K_s, G_s, K_m, G_m, r_m, r_s, outer=300., n=5000):
    """Minimise radial strain energy without assuming the displacement field.

    The matrix ends at outer*r_m with a free surface.  The solute surface
    and hole surface meet after deformation.
    """
    ns = 40
    misfit = r_s-r_m
    ball = np.linspace(0, r_s, ns+1)
    shell = r_m*np.geomspace(1, outer, n+1)
    left = np.r_[ball[:-1], shell[:-1]]
    right = np.r_[ball[1:], shell[1:]]
    bulk = np.r_[np.full(ns, K_s), np.full(n, K_m)]
    shear = np.r_[np.full(ns, G_s), np.full(n, G_m)]
    length = right-left
    k11, k12, k22 = (np.zeros(ns+n) for _ in range(3))
    for point, weight in zip(*np.polynomial.legendre.leggauss(4)):
        r = (left+right)/2 + point*length/2
        shape_l, shape_r = (right-r)/length, (r-left)/length
        trace_l = -1/length + 2*shape_l/r
        trace_r = 1/length + 2*shape_r/r
        dev_l = -1/length - shape_l/r
        dev_r = 1/length - shape_r/r
        w = 4*np.pi*r**2*weight*length/2
        k11 += w*(bulk*trace_l**2 + 4*shear*dev_l**2/3)
        k12 += w*(bulk*trace_l*trace_r + 4*shear*dev_l*dev_r/3)
        k22 += w*(bulk*trace_r**2 + 4*shear*dev_r**2/3)
    diagonal = np.zeros(ns+n+1)
    diagonal[:-1] += k11
    diagonal[1:] += k22
    load = np.zeros(ns+n+1)
    load[ns-1] = k12[ns-1]*misfit
    load[ns] = k22[ns-1]*misfit
    band = np.zeros((2, ns+n))
    band[0, 1:] = k12[1:]
    band[1] = diagonal[1:]
    u = solveh_banded(band, load[1:])
    energy = k22[ns-1]*misfit**2/2 - load[1:] @ u/2
    return energy, u[ns-1]


def finite_strain_energy(K, K_prime, G, r_m, r_s):
    """Murnaghan sphere plus volume-preserving logarithmic-strain matrix."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    y, weights = (nodes+1)/2, weights/2
    v0 = 4*np.pi*r_s**3/3

    def total(r):
        v = 4*np.pi*r**3/3
        sphere = (K*v/K_prime*((v0/v)**K_prime/(K_prime-1)+1)
                  - K*v0/(K_prime-1))
        kappa = (r/r_m)**3-1
        matrix = (8*np.pi*G*r_m**3/9
                  * np.sum(weights*np.log1p(kappa*y)**2/y**2))
        return sphere+matrix

    fit = minimize_scalar(total, bounds=sorted((r_m, r_s)),
                          method="bounded", options={"xatol": 1e-11})
    return fit.fun


# Rough inputs for silver in copper
a_cu, a_ag = 0.361, 0.409                 # nm
c11, c12, c44 = 170., 120., 75.           # GPa, copper
K_ag, K_ag_prime = 100., 6.               # GPa, dimensionless
gamma_cu, gamma_ag = 1.8, 1.2             # J/m^2
temperature, softening = 500., 0.08       # K, fractional loss of moduli

seitz = (3/(16*np.pi))**(1/3)
r_m, r_s = seitz*a_cu, seitz*a_ag
K_cu = (c11+2*c12)/3
G_voigt = (c11-c12+3*c44)/5
G_reuss = 5*(c11-c12)*c44/(4*c44+3*(c11-c12))
G_cu = (G_voigt+G_reuss)/2
nu_cu = (3*K_cu-2*G_cu)/(2*(3*K_cu+G_cu))
delta = r_s-r_m
E = misfit_energy(K_ag, G_cu, r_m, r_s)
d = hole_displacement(K_ag, G_cu, r_m, r_s)
U_matrix = 8*np.pi*G_cu*r_m*d**2
U_sphere = 6*np.pi*K_ag*r_s*(delta-d)**2

# Free radial minimisation: oversized, undersized and unlike moduli
cases = [(100., 30., K_cu, G_cu, r_m, r_s),
         (100., 90., 40., G_cu, r_m, r_s),
         (35., 12., 210., 80., 1.0, 1.07),
         (180., 60., 70., 25., 1.0, 0.91)]
fe_errors = []
for K1, G1, K2, G2, hole, ball in cases:
    energy_fe, d_fe = finite_element(K1, G1, K2, G2, hole, ball)
    expected = misfit_energy(K1, G2, hole, ball)
    fe_errors.append(abs(energy_fe/expected-1))
    assert fe_errors[-1] < 2e-5
    assert np.isclose(d_fe, hole_displacement(K1, G2, hole, ball),
                      rtol=2e-5)
E_fe, d_fe = finite_element(K_ag, 30., K_cu, G_cu, r_m, r_s)
E_coarse, _ = finite_element(K_ag, 30., K_cu, G_cu, r_m, r_s, n=2500)
E_near, _ = finite_element(K_ag, 30., K_cu, G_cu, r_m, r_s, outer=150.)
assert abs(E_fe/E_coarse-1) < 5e-5
assert abs(E_fe/E_near-1) < 5e-5

# Energy parts are the sensitivities to the two active moduli
step = 1e-3
fe_args = (30., K_cu, G_cu, r_m, r_s)
sensitivity_K = np.log(finite_element(K_ag*(1+step), *fe_args)[0]
                       / finite_element(K_ag*(1-step), *fe_args)[0])/(2*step)
sensitivity_G = np.log(
    finite_element(K_ag, 30., K_cu, G_cu*(1+step), r_m, r_s)[0]
    / finite_element(K_ag, 30., K_cu, G_cu*(1-step), r_m, r_s)[0])/(2*step)
assert np.isclose(sensitivity_K, U_sphere/E, atol=1e-4)
assert np.isclose(sensitivity_G, U_matrix/E, atol=1e-4)

# Rigid limits from the unrestricted minimisation
rigid_solute = 8*np.pi*G_cu*r_m*delta**2
rigid_matrix = 6*np.pi*K_ag*r_s*delta**2
assert np.isclose(finite_element(1e6, 1e5, K_cu, G_cu, r_m, r_s)[0],
                  rigid_solute, rtol=3e-4)
assert np.isclose(finite_element(K_ag, 30., 1e6, 1e6, r_m, r_s)[0],
                  rigid_matrix, rtol=3e-4)

# Cubic energy of the radial trial field, averaged over all directions
stiffness = np.diag([c11]*3+[c44]*3)
stiffness[:3, :3] = c12
np.fill_diagonal(stiffness[:3, :3], c11)
compliance = np.linalg.inv(stiffness)
cosines, cosine_weights = np.polynomial.legendre.leggauss(12)
angles = 2*np.pi*np.arange(24)/24
strain_average = stress_average = 0.
for cosine, weight in zip(cosines, cosine_weights):
    for angle in angles:
        sine = np.sqrt(1-cosine**2)
        normal = np.array([sine*np.cos(angle), sine*np.sin(angle), cosine])
        t = np.eye(3)-3*np.outer(normal, normal)
        stress = np.array([t[0, 0], t[1, 1], t[2, 2],
                           t[1, 2], t[0, 2], t[0, 1]])
        strain = stress*np.array([1, 1, 1, 2, 2, 2])
        portion = weight/(2*len(angles))
        strain_average += portion*(strain @ stiffness @ strain)/2
        stress_average += portion*(stress @ compliance @ stress)/2
assert np.isclose(strain_average/6, G_voigt, rtol=1e-11)
assert np.isclose(6/(4*stress_average), G_reuss, rtol=1e-11)
E_low = misfit_energy(K_ag, G_reuss, r_m, r_s)
E_high = misfit_energy(K_ag, G_voigt, r_m, r_s)

# Image-energy rule against full minimisation in a finite free sphere
outer = 10.
strength = r_m**2*d
dipole = 4*np.pi*strength*(K_cu+4*G_cu/3)
image_dilatation = 4*G_cu*strength/(K_cu*(outer*r_m)**3)
shift_rule = -dipole*image_dilatation/2
shift_fe = finite_element(K_ag, 30., K_cu, G_cu, r_m, r_s,
                          outer=outer, n=8000)[0]-E
assert np.isclose(shift_fe, shift_rule, rtol=0.01)

# Dilatation centre below a flat free surface z=0, isotropic material at z>0.
# Copper's cubic constants make the shifts below a (111) surface nearly twice
# as large as this isotropic estimate.
x, y, z, h, nu = sp.symbols("x y z h nu", positive=True)
coords = (x, y, z)
source = sp.Matrix([x, y, z-h])
mirror = sp.Matrix([x, y, z+h])
R1 = sp.sqrt(x**2+y**2+(z-h)**2)
R2 = sp.sqrt(x**2+y**2+(z+h)**2)
image = ((3-4*nu)*mirror/R2**3 - 6*z*(z+h)*mirror/R2**5
         - sp.Matrix([0, 0, 2*((3-4*nu)*(z+h)-z)/R2**3]))
field = source/R1**3+image
div_field = sum(sp.diff(field[i], coords[i]) for i in range(3))
traction = [sp.diff(field[i], z)+sp.diff(field[2], coords[i])
            + (2*nu/(1-2*nu)*div_field if i == 2 else 0)
            for i in range(3)]
balance = [sum(sp.diff(field[i], q, 2) for q in coords)
           + sp.diff(div_field, coords[i])/(1-2*nu) for i in range(3)]
traction_at = sp.lambdify((x, y, z, h, nu), traction, "numpy")
balance_at = sp.lambdify((x, y, z, h, nu), balance, "numpy")
for px, py, pz in [(0.4, 0.7, 0.3), (1.3, 0.2, 1.8), (0.6, 1.1, 0.9)]:
    assert np.max(np.abs(traction_at(px, py, 0., 1.2, 0.31))) < 1e-10
    assert np.max(np.abs(balance_at(px, py, pz, 1.2, 0.31))) < 1e-9
div_image = sum(sp.diff(image[i], coords[i]) for i in range(3))
at_source = sp.simplify(div_image.subs({x: 0, y: 0, z: h}))
assert sp.simplify(at_source-(1-2*nu)/h**3) == 0


def surface_shift(depth):
    return -4*np.pi*G_cu*(1-nu_cu)*strength**2/depth**3


spacing = a_cu/np.sqrt(3)
depth_2, depth_3 = 1.5*spacing, 2.5*spacing
dilatation_2 = float(at_source.subs({h: depth_2, nu: nu_cu}))*strength
assert np.isclose(surface_shift(depth_2), -dipole*dilatation_2/2, rtol=1e-10)

# Finite strain must recover the linear result at small misfit
small_ball = r_m*(1+1e-4)
small_ratio = (finite_strain_energy(K_ag, K_ag_prime, G_cu, r_m, small_ball)
               / misfit_energy(K_ag, G_cu, r_m, small_ball))
assert abs(small_ratio-1) < 1e-3
E_finite = finite_strain_energy(K_ag, K_ag_prime, G_cu, r_m, r_s)

# Other neglected effects and consequences.  The surface term gives both
# metals copper's area per atom; with each metal's own (111) area the
# difference is only about 0.09 eV.
half_neighbour = np.sqrt(2)/4
E_touching = misfit_energy(K_ag, G_cu, half_neighbour*a_cu,
                           half_neighbour*a_ag)
E_soft = misfit_energy(K_ag*(1-softening), G_cu*(1-softening), r_m, r_s)
area = np.sqrt(3)*a_cu**2/4
surface_term = (gamma_cu-gamma_ag)*area*1e-18/constants.e
kT = constants.k*temperature/constants.e
enrichment = np.exp(E*EV/kT)
enrichment_soft = np.exp(E_soft*EV/kT)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Silver in copper; material inputs are rough")
show("copper lattice constant", a_cu, "nm")
show("silver lattice constant", a_ag, "nm")
show("copper C11", c11, "GPa")
show("copper C12", c12, "GPa")
show("copper C44", c44, "GPa")
show("silver bulk modulus K", K_ag, "GPa")
show("silver pressure derivative of K", K_ag_prime)
show("hole radius r_m", r_m, "nm")
show("solute radius r_s", r_s, "nm")
show("radius difference", delta, "nm")
show("relative misfit (r_s-r_m)/r_m", 100*delta/r_m, "%")
show("copper bulk modulus", K_cu, "GPa")
show("Voigt shear modulus", G_voigt, "GPa")
show("Reuss shear modulus", G_reuss, "GPa")
show("mean shear modulus G", G_cu, "GPa")
show("copper Poisson ratio", nu_cu)
show("hole displacement d", d, "nm")
show("final interface radius", r_m+d, "nm")
show("matrix energy", U_matrix*EV, "eV")
show("solute energy", U_sphere*EV, "eV")
show("misfit energy E", E*EV, "eV")
show("misfit energy E, converted", E*EV*constants.e*constants.N_A/1000,
     "kJ/mol")
show("matrix share, also dlnE/dlnG", U_matrix/E)
show("solute share, also dlnE/dlnK", U_sphere/E)
show("pressure on hole reference surface", 4*G_cu*d/r_m, "GPa")
show("pressure on solute reference surface", 3*K_ag*(delta-d)/r_s, "GPa")
show("rigid-solute limit", rigid_solute*EV, "eV")
show("rigid-matrix limit", rigid_matrix*EV, "eV")
show("finite-element energy", E_fe*EV, "eV", 7)
show("shift on doubling matrix elements", (E_fe-E_coarse)*EV, "eV", 2)
show("shift on doubling outer radius", (E_fe-E_near)*EV, "eV", 2)
show("largest finite-element relative error", max(fe_errors), "", 2)
show("cubic-matrix lower bound", E_low*EV, "eV")
show("cubic-matrix upper bound", E_high*EV, "eV")
show("finite-strain estimate", E_finite*EV, "eV")
show("finite-strain change", 100*(E_finite/E-1), "%", 3)
show("energy with half-neighbour radii", E_touching*EV, "eV")
show("assumed thermal loss of moduli", 100*softening, "%")
show("energy with softened moduli", E_soft*EV, "eV")
show("(111) layer spacing", spacing, "nm")
show("second-layer depth", depth_2, "nm")
show("second-layer image shift, isotropic", surface_shift(depth_2)*EV, "eV", 3)
show("third-layer depth", depth_3, "nm")
show("third-layer image shift, isotropic", surface_shift(depth_3)*EV, "eV", 3)
show("copper surface energy", gamma_cu, "J/m^2")
show("silver surface energy", gamma_ag, "J/m^2")
show("area per copper surface atom", area, "nm^2")
show("neglected surface-energy gain, copper area for both", surface_term, "eV", 3)
show("growth temperature", temperature, "K")
show("thermal energy kT", kT, "eV")
show("equilibrium enrichment, full release of E", enrichment, "", 3)
show("enrichment with softened moduli", enrichment_soft, "", 3)
print("done: every assertion held")
```

It prints:

```
Silver in copper; material inputs are rough
copper lattice constant: 0.361 nm
silver lattice constant: 0.409 nm
copper C11: 170 GPa
copper C12: 120 GPa
copper C44: 75 GPa
silver bulk modulus K: 100 GPa
silver pressure derivative of K: 6
hole radius r_m: 0.1411 nm
solute radius r_s: 0.1598 nm
radius difference: 0.01876 nm
relative misfit (r_s-r_m)/r_m: 13.3 %
copper bulk modulus: 136.7 GPa
Voigt shear modulus: 55 GPa
Reuss shear modulus: 41.67 GPa
mean shear modulus G: 48.33 GPa
copper Poisson ratio: 0.3418
hole displacement d: 0.01196 nm
final interface radius: 0.153 nm
matrix energy: 0.1529 eV
solute energy: 0.08699 eV
misfit energy E: 0.2399 eV
misfit energy E, converted: 23.15 kJ/mol
matrix share, also dlnE/dlnG: 0.6374
solute share, also dlnE/dlnK: 0.3626
pressure on hole reference surface: 16.39 GPa
pressure on solute reference surface: 12.77 GPa
rigid-solute limit: 0.3764 eV
rigid-matrix limit: 0.6617 eV
finite-element energy: 0.239909 eV
shift on doubling matrix elements: -6.2e-07 eV
shift on doubling outer radius: 1.1e-07 eV
largest finite-element relative error: 1.1e-06
cubic-matrix lower bound: 0.2177 eV
cubic-matrix upper bound: 0.26 eV
finite-strain estimate: 0.2647 eV
finite-strain change: 10.3 %
energy with half-neighbour radii: 0.1776 eV
assumed thermal loss of moduli: 8 %
energy with softened moduli: 0.2207 eV
(111) layer spacing: 0.2084 nm
second-layer depth: 0.3126 nm
second-layer image shift, isotropic: -0.00462 eV
third-layer depth: 0.5211 nm
third-layer image shift, isotropic: -0.000999 eV
copper surface energy: 1.8 J/m^2
silver surface energy: 1.2 J/m^2
area per copper surface atom: 0.05643 nm^2
neglected surface-energy gain, copper area for both: 0.211 eV
growth temperature: 500 K
thermal energy kT: 0.04309 eV
equilibrium enrichment, full release of E: 262
enrichment with softened moduli: 168
done: every assertion held
```
